# Why donor-acceptor pair luminescence moves to the red after a pulse: test program

```python
# Result under test: after a short pulse, donor-acceptor pair light moves to
# lower energy because the photon energy E(r) = E_inf + C/r and the tunnelling
# rate W(r) = W0 exp(-2 r/a) both fall with the pair separation r.
# The spectrum per unit photon energy peaks where W(r) t = 1 - 2 a/r, and the
# mean photon energy obeys d<E>/dt = -Cov(E, W) over the emitted light.
# Symbols: C = e^2/(4 pi eps0 eps), a = donor radius, t = delay,
# E_inf = gap - donor binding - acceptor binding. Lengths in nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

# ---------- rough parameters, regime of lightly Mg-doped GaN ----------
gap, acceptor_binding = 3.50, 0.22
eps, electron_mass, hole_mass = 9.5, 0.20, 1.0
W0 = 1.0e8                       # 1/s
acceptors_cm3, donors_cm3 = 1.0e17, 1.0e16
temperature = 10.0               # K
delays = [1e-7, 1e-6, 1e-5, 1e-4]

bohr_nm = const.value('Bohr radius') * 1e9
rydberg = const.value('Rydberg constant times hc in eV')
coulomb_vacuum = const.e / (4 * np.pi * const.epsilon_0) * 1e9
C = coulomb_vacuum / eps
a = bohr_nm * eps / electron_mass
donor_binding = rydberg * electron_mass / eps**2
E_inf = gap - donor_binding - acceptor_binding
a_acc = const.hbar / np.sqrt(2 * hole_mass * const.m_e
                             * acceptor_binding * const.e) * 1e9


def rate(r):
    return W0 * np.exp(-2 * r / a)


def peak_radius(t, radius=a, prefactor=W0):
    def condition(r):
        return prefactor * t * np.exp(-2 * r / radius) - 1 + 2 * radius / r
    return brentq(condition, 2 * radius, 100 * radius, xtol=1e-12)


def slope_per_decade(t):
    r = peak_radius(t)
    drdlnt = 1 / (2 / a + 2 * a / (r * (r - 2 * a)))
    return -np.log(10) * C / r**2 * drdlnt


# ---------- test: peak and slope against photons counted in energy bins ----
def counted_peak(t):
    r = np.linspace(1.0, 60.0, 120001)
    photons = cumulative_trapezoid(r**2 * rate(r) * np.exp(-rate(r) * t),
                                   r, initial=0)
    shift = C / r
    density = -np.diff(photons) / np.diff(shift)
    k = np.argmax(density)
    return 0.5 * (shift[k] + shift[k + 1])


peak_error, slope_error = 0.0, 0.0
for t in delays:
    peak_error = max(peak_error, abs(counted_peak(t) - C / peak_radius(t)))
    step = 0.2
    numeric = (counted_peak(t * np.exp(step)) - counted_peak(t * np.exp(-step)))
    numeric *= np.log(10) / (2 * step)
    slope_error = max(slope_error, abs(numeric / slope_per_decade(t) - 1))
assert peak_error < 1e-5
assert slope_error < 0.02        # finite step and finite energy bins

# ---------- test: covariance law for three different rate laws ----------
r_grid = np.linspace(0.01, 80.0, 16001)


def light_average(values, r, rates, t):
    weight = r**2 * rates * np.exp(-rates * t)
    return simpson(values * weight, x=r) / simpson(weight, x=r)


def mean_drift(r, rates, t):
    h = 1e-3 * t
    energy = C / r
    numeric = (light_average(energy, r, rates, t + h)
               - light_average(energy, r, rates, t - h)) / (2 * h)
    covariance = (light_average(energy * rates, r, rates, t)
                  - light_average(energy, r, rates, t)
                  * light_average(rates, r, rates, t))
    assert abs(numeric + covariance) < 1e-4 * abs(covariance)
    return numeric


t_test = 1e-6
drift_exponential = mean_drift(r_grid, rate(r_grid), t_test)
drift_power = mean_drift(r_grid, W0 / (1 + (r_grid / a)**6), t_test)
r_short = np.linspace(0.01, 20.0, 8001)
drift_rising = mean_drift(r_short, 1e6 * np.exp((r_short - 20) / a), t_test)
assert drift_exponential < 0 and drift_power < 0 and drift_rising > 0

# ---------- test: many random partners, lengths in a, times in 1/W0 ----------
rng = np.random.default_rng(7)
n_donors, R_max, tau = 60000, 8.0, 100.0
x = np.linspace(1e-4, R_max, 8001)
w = np.exp(-2 * x)
inverse_predicted = light_average(1 / x, x, w, tau)
capture_volume = simpson(4 * np.pi * x**2 * (1 - np.exp(-w * tau)), x=x)
mc_rows = []
for density in (0.002, 0.02):
    counts = rng.poisson(density * 4 * np.pi / 3 * R_max**3, n_donors)
    owner = np.repeat(np.arange(n_donors), counts)
    dist = R_max * (1 - rng.random(owner.size))**(1 / 3)
    w_pair = np.exp(-2 * dist)
    total = np.bincount(owner, w_pair, minlength=n_donors)
    alive = np.exp(-total * tau)
    light = w_pair * alive[owner]
    inverse_mc = np.sum(light / dist) / np.sum(light)
    survival_formula = np.exp(-density * capture_volume)
    assert abs(inverse_mc / inverse_predicted - 1) < 0.015   # sampling noise
    assert abs(alive.mean() - survival_formula) < 0.01       # sampling noise
    mc_rows.append((density, inverse_mc, alive.mean(), survival_formula))

# ---------- test: overlap of two unequal 1s orbitals ----------
alpha, beta = 1 / a_acc, 1 / a
gl_x, gl_w = np.polynomial.legendre.leggauss(100)


def two_centre_integral(func, R):
    # spheroidal coordinates; func takes distances to acceptor and to donor
    u_max = 80 / ((alpha + beta) * R)
    xi = (1 + 0.5 * u_max * (gl_x + 1))[:, None]
    eta = gl_x[None, :]
    weight = 0.5 * u_max * gl_w[:, None] * gl_w[None, :]
    volume = 2 * np.pi * (R / 2)**3 * (xi**2 - eta**2)
    return np.sum(weight * volume * func(R / 2 * (xi + eta), R / 2 * (xi - eta)))


diff2 = alpha**2 - beta**2
overlap_scale = 8 * (alpha * beta)**1.5 / diff2**2


def overlap(R):
    wide = alpha * np.exp(-beta * R) * (1 - 4 * beta / (diff2 * R))
    narrow = beta * np.exp(-alpha * R) * (1 + 4 * alpha / (diff2 * R))
    return overlap_scale * (wide + narrow)


overlap_error = 0.0
for R in (2.0, 5.0, 10.0, 15.0):
    numeric = two_centre_integral(
        lambda ra, rd: (alpha * beta)**1.5 / np.pi
        * np.exp(-alpha * ra - beta * rd), R)
    overlap_error = max(overlap_error, abs(numeric / overlap(R) - 1))
assert overlap_error < 1e-6


def overlap_rate(R):             # same long-distance limit as rate(R)
    return W0 * (overlap(R) / (overlap_scale * alpha))**2


def overlap_peak(t):
    def negative_log(r):
        return -(4 * np.log(r) + np.log(overlap_rate(r)) - overlap_rate(r) * t)
    best = minimize_scalar(negative_log, bounds=(2.0, 40.0), method='bounded',
                           options={'xatol': 1e-8})
    return C / best.x


# ---------- test: the neutral pair hardly interacts ----------
def donor_potential(r):
    return C * np.exp(-2 * r / a) * (1 / r + 1 / a)


r_first = peak_radius(delays[0])
hole_cloud = two_centre_integral(
    lambda ra, rd: alpha**3 / np.pi * np.exp(-2 * alpha * ra)
    * donor_potential(rd), r_first)
neutral_energy = hole_cloud - donor_potential(r_first)
dispersion = (1.5 * 4.5**2 * a**3 * a_acc**3 * donor_binding * acceptor_binding
              / (donor_binding + acceptor_binding) / r_first**6)
assert abs(neutral_energy) + dispersion < 0.01 * C / r_first

# ---------- sizes of other neglected effects ----------
r_last = peak_radius(delays[-1])
ion_density = 2 * donors_cm3 * 1e-21
random_field = 2.603 * C * ion_density**(2 / 3)          # V/nm
field_width = random_field * r_last / np.sqrt(3)


def broadened_peak(t):
    weight = r_grid**2 * rate(r_grid) * np.exp(-rate(r_grid) * t)

    def negative(s):
        line = np.exp(-(s - C / r_grid)**2 / (2 * field_width**2))
        return -simpson(weight * line, x=r_grid) / simpson(weight, x=r_grid)
    return minimize_scalar(negative, bounds=(C / 40, C / 3), method='bounded',
                           options={'xatol': 1e-9}).x


broadened = [broadened_peak(t) for t in delays]
assert all(np.diff(broadened) < 0)
capture = 1e-6                   # cm3/s, rough


def release_rate(T):
    states = 2 * (2 * np.pi * electron_mass * const.m_e * const.k * T
                  / const.h**2)**1.5 * 1e-6
    return capture * states / 2 * np.exp(-donor_binding * const.e / (const.k * T))


T_limit = brentq(lambda T: np.log(release_rate(T) * delays[-1]), 5, 100)
donor_spacing = gamma(4 / 3) * (4 * np.pi / 3 * donors_cm3 * 1e-21)**(-1 / 3)
hop_attempt = 1e12               # 1/s, rough
hop_rate = hop_attempt * np.exp(-2 * donor_spacing / a)


def total_shift(coulomb=C, radius=a, prefactor=W0):
    return coulomb * (1 / peak_radius(delays[1], radius, prefactor)
                      - 1 / peak_radius(delays[-1], radius, prefactor))


eps_other = 10.4
shift_eps = total_shift(coulomb_vacuum / eps_other,
                        bohr_nm * eps_other / electron_mass)
shift_overlap = overlap_peak(delays[1]) - overlap_peak(delays[-1])


def full_width(t):
    density = r_grid**4 * rate(r_grid) * np.exp(-rate(r_grid) * t)
    inside = r_grid[density >= 0.5 * density.max()]
    return C / inside[0] - C / inside[-1]


def survival(t):
    volume = simpson(4 * np.pi * r_grid**2 * -np.expm1(-rate(r_grid) * t),
                     x=r_grid)
    return np.exp(-acceptors_cm3 * 1e-21 * volume)


def wavelength(energy):
    return const.h * const.c / (energy * const.e) * 1e9


# ---------- printed numbers ----------
print(f"Gap {gap:.2f} eV, acceptor binding {acceptor_binding:.2f} eV")
print(f"Permittivity {eps}, electron mass {electron_mass}, hole mass {hole_mass}")
print(f"W0 {W0:.1e} 1/s, temperature {temperature:.0f} K")
print(f"Acceptors {acceptors_cm3:.1e}, donors {donors_cm3:.1e} cm^-3")
print(f"Donor radius a {a:.3f} nm, acceptor radius {a_acc:.3f} nm")
print(f"Donor binding {1e3*donor_binding:.2f} meV")
print(f"Coulomb constant C {C:.4f} eV nm, E_inf {E_inf:.4f} eV")
print(f"Zero-delay peak: r {2*a:.3f} nm, E {E_inf + C/(2*a):.4f} eV")
print("Single pairs: r nm, C/r meV, photon eV, lifetime us")
for r in (5.0, 10.0, 15.0):
    print(f"  {r:.0f}, {1e3*C/r:.2f}, {E_inf + C/r:.4f}, {1e6/rate(r):.4g}")
print("Delay us: r_peak nm, W*t at peak, E_peak eV, E_mean eV")
for t in delays:
    r = peak_radius(t)
    mean = E_inf + light_average(C / r_grid, r_grid, rate(r_grid), t)
    print(f"  {1e6*t:g}: {r:.3f}, {rate(r)*t:.3f}, {E_inf+C/r:.4f}, {mean:.4f}")
print("Delay us: slope meV/decade, full width meV, donors left")
for t in delays:
    print(f"  {1e6*t:g}: {1e3*slope_per_decade(t):.2f}, "
          f"{1e3*full_width(t):.1f}, {survival(t):.3f}")
print(f"Peak red shift, 1 to 100 us: {1e3*total_shift():.2f} meV")
print(f"Peak wavelength at 1 us {wavelength(E_inf+C/peak_radius(delays[1])):.2f} nm")
print(f"Peak wavelength at 100 us {wavelength(E_inf+C/r_last):.2f} nm")
print(f"(a/2) ln(W0 t) at 100 us: {a/2*np.log(W0*delays[-1]):.3f} nm")
print(f"Test, peak formula: largest error {1e3*peak_error:.1e} meV")
print(f"Test, slope formula: largest relative error {slope_error:.1e}")
print(f"Test, overlap formula: largest relative error {overlap_error:.1e}")
print("Mean-energy drift at 1 us, meV/us, for three rate laws:")
print(f"  exponential {1e-3*drift_exponential:.3f}, "
      f"power law {1e-3*drift_power:.3f}, rising {1e-3*drift_rising:.4f}")
print(f"Random partners at W0 t = {tau:.0f}: formula <a/r> {inverse_predicted:.4f}")
for density, inv, alive_mc, alive_th in mc_rows:
    print(f"  N a^3 {density}: <a/r> {inv:.4f}, "
          f"survival {alive_mc:.4f}, formula {alive_th:.4f}")
print("Neglected effects (shifts are for 1 to 100 us):")
print(f"  Shift with exact overlap {1e3*shift_overlap:.2f} meV")
print(f"  Shift with permittivity {eps_other}: {1e3*shift_eps:.2f} meV")
print(f"  Shift with W0 ten times larger {1e3*total_shift(prefactor=10*W0):.2f} meV")
print(f"  Neutral-pair electrostatics at 0.1 us peak {1e3*neutral_energy:.4f} meV")
print(f"  Neutral-pair dispersion, London formula (ignores cloud overlap), magnitude, same r {1e3*dispersion:.4f} meV")
print(f"  Random field {10*random_field:.5f} MV/cm, Gaussian width assumed {1e3*field_width:.2f} meV")
print(f"  Shift with this broadening {1e3*(broadened[1]-broadened[-1]):.2f} meV")
print(f"  Capture coefficient taken {capture:.0e} cm^3/s")
print(f"  Thermal release at {temperature:.0f} K {release_rate(temperature):.1e} 1/s")
print(f"  Release takes 100 us at {T_limit:.1f} K")
print(f"  Donor spacing {donor_spacing:.1f} nm, hop attempt rate {hop_attempt:.0e} 1/s")
print(f"  Hop rate at this spacing (average over random donors is higher) {hop_rate:.1e} 1/s, hops in 100 us {hop_rate*delays[-1]:.3f}")
print("every check passed")
```

Output:

```
Gap 3.50 eV, acceptor binding 0.22 eV
Permittivity 9.5, electron mass 0.2, hole mass 1.0
W0 1.0e+08 1/s, temperature 10 K
Acceptors 1.0e+17, donors 1.0e+16 cm^-3
Donor radius a 2.514 nm, acceptor radius 0.416 nm
Donor binding 30.15 meV
Coulomb constant C 0.1516 eV nm, E_inf 3.2498 eV
Zero-delay peak: r 5.027 nm, E 3.2800 eV
Single pairs: r nm, C/r meV, photon eV, lifetime us
  5, 30.32, 3.2802, 0.5343
  10, 15.16, 3.2650, 28.55
  15, 10.11, 3.2600, 1525
Delay us: r_peak nm, W*t at peak, E_peak eV, E_mean eV
  0.1: 5.655, 0.111, 3.2767, 3.2848
  1: 7.267, 0.308, 3.2707, 3.2718
  10: 9.612, 0.477, 3.2656, 3.2655
  100: 12.240, 0.589, 3.2622, 3.2620
Delay us: slope meV/decade, full width meV, donors left
  0.1: -4.94, 26.1, 0.967
  1: -5.98, 12.9, 0.870
  10: -4.15, 6.5, 0.683
  100: -2.73, 3.8, 0.440
Peak red shift, 1 to 100 us: 8.47 meV
Peak wavelength at 1 us 379.07 nm
Peak wavelength at 100 us 380.06 nm
(a/2) ln(W0 t) at 100 us: 11.576 nm
Test, peak formula: largest error 7.1e-04 meV
Test, slope formula: largest relative error 1.6e-03
Test, overlap formula: largest relative error 2.8e-15
Mean-energy drift at 1 us, meV/us, for three rate laws:
  exponential -3.743, power law -3.612, rising 0.2913
Random partners at W0 t = 100: formula <a/r> 0.3637
  N a^3 0.002: <a/r> 0.3632, survival 0.8410, formula 0.8394
  N a^3 0.02: <a/r> 0.3638, survival 0.1742, formula 0.1737
Neglected effects (shifts are for 1 to 100 us):
  Shift with exact overlap 8.54 meV
  Shift with permittivity 10.4: 7.07 meV
  Shift with W0 ten times larger 5.65 meV
  Neutral-pair electrostatics at 0.1 us peak 0.0376 meV
  Neutral-pair dispersion, London formula (ignores cloud overlap), magnitude, same r 0.0282 meV
  Random field 0.00291 MV/cm, Gaussian width assumed 2.05 meV
  Shift with this broadening 8.78 meV
  Capture coefficient taken 1e-06 cm^3/s
  Thermal release at 10 K 4.4e-06 1/s
  Release takes 100 us at 23.8 K
  Donor spacing 25.7 nm, hop attempt rate 1e+12 1/s
  Hop rate at this spacing (average over random donors is higher) 1.3e+03 1/s, hops in 100 us 0.130
every check passed
```
